# Öpik–Pryce stationary points of the linear $T\otimes(e+t_2)$ problem

## 1. Premises and conventions

1. The reference configuration has symmetry $T_d$, with the Cartesian axes along its three twofold axes. The electronic space is spanned by three real orthonormal states $|x\rangle,|y\rangle,|z\rangle$ of a $T_2$ term, which transform like $x,y,z$. Other electronic states and spin–orbit coupling are left out. The electronic Hamiltonian is then a real symmetric $3\times3$ matrix.
2. The nuclear displacements are parameters, and the nuclear kinetic energy is left out. The eigenvalues $U_0\le U_1\le U_2$ of the matrix, as functions of the displacements, are the adiabatic sheets. The zero of energy is the degenerate level at the reference configuration.
3. There are five displacement coordinates. The $e$ pair $Q_\theta,Q_\epsilon$ transforms like $2z^2-x^2-y^2$ and $\sqrt3\,(x^2-y^2)$. The $t_2$ set $Q_\xi,Q_\eta,Q_\zeta$ transforms like $yz,zx,xy$. Totally symmetric coordinates are held fixed.
4. The elastic energy is harmonic, with force constants $K_E>0$ and $K_T>0$. The vibronic coupling is linear in the displacements, with constants $F_E\ne0$ and $F_T\ne0$.

An electronic state is written $x|x\rangle+y|y\rangle+z|z\rangle$. From here on $x,y,z$ denote these coefficients, collected in the real unit vector $\mathbf a=(a_1,a_2,a_3)=(x,y,z)$. The vectors $\mathbf a$ and $-\mathbf a$ describe the same state and are counted once.

## 2. The potential matrix

Real symmetric matrices on the triplet span the symmetric square $[T_2\times T_2]=A_1+E+T_2$. Each of $E$ and $T_2$ occurs once, so by the Wigner–Eckart theorem each mode has one coupling constant. Fix the normalisation by defining five symmetric matrices $V_\mu$ through their quadratic forms:

$$\mathbf a^{\mathsf T}V_\theta\mathbf a=\tfrac12(2z^2-x^2-y^2)\equiv u,\qquad \mathbf a^{\mathsf T}V_\epsilon\mathbf a=\tfrac{\sqrt3}{2}(x^2-y^2)\equiv v,$$

$$\mathbf a^{\mathsf T}V_\xi\mathbf a=2yz,\qquad \mathbf a^{\mathsf T}V_\eta\mathbf a=2zx,\qquad \mathbf a^{\mathsf T}V_\zeta\mathbf a=2xy.$$

Let $K_\mu,F_\mu$ stand for $K_E,F_E$ when $\mu=\theta,\epsilon$ and for $K_T,F_T$ when $\mu=\xi,\eta,\zeta$. The potential matrix is

$$H(Q)=\tfrac12\sum_\mu K_\mu Q_\mu^2\,\mathbb 1+W(Q),\qquad W(Q)=-\sum_\mu F_\mu Q_\mu V_\mu. \tag{1}$$

The minus sign is a convention for the $F_\mu$. Written out,

$$W=\begin{pmatrix}F_E\left(\tfrac12Q_\theta-\tfrac{\sqrt3}{2}Q_\epsilon\right)&-F_TQ_\zeta&-F_TQ_\eta\\ -F_TQ_\zeta&F_E\left(\tfrac12Q_\theta+\tfrac{\sqrt3}{2}Q_\epsilon\right)&-F_TQ_\xi\\ -F_TQ_\eta&-F_TQ_\xi&-F_EQ_\theta\end{pmatrix}.$$

Define two positive energies and their difference:

$$E_E=\frac{F_E^2}{2K_E},\qquad E_T=\frac{2F_T^2}{3K_T},\qquad \delta=E_T-E_E. \tag{2}$$

## 3. The Öpik–Pryce conditions

Treat the displacements and the electronic vector as independent variables of the expectation value

$$\Phi(Q,\mathbf a)=\mathbf a^{\mathsf T}H(Q)\,\mathbf a=\sum_\mu\left[\tfrac12K_\mu Q_\mu^2-F_\mu Q_\mu\,\mathbf a^{\mathsf T}V_\mu\mathbf a\right].$$

Where an eigenvalue of $H$ is non-degenerate, it is a smooth function of $Q$. By the Hellmann–Feynman theorem its gradient is $\partial\Phi/\partial Q_\mu$, taken at fixed $\mathbf a$ equal to the eigenvector. This gradient vanishes when $Q_\mu=Q_\mu^*(\mathbf a)=(F_\mu/K_\mu)\,\mathbf a^{\mathsf T}V_\mu\mathbf a$, that is,

$$(Q_\theta^*,Q_\epsilon^*)=\frac{F_E}{K_E}(u,v),\qquad (Q_\xi^*,Q_\eta^*,Q_\zeta^*)=\frac{2F_T}{K_T}(yz,zx,xy). \tag{3}$$

The vector $\mathbf a$ must also be an eigenvector at the configuration that it produces:

$$W^*\mathbf a=w_0\,\mathbf a,\qquad W^*\equiv W\big(Q^*(\mathbf a)\big). \tag{4}$$

Equations (3) and (4) are necessary and sufficient for a non-degenerate sheet to be stationary.

The map $\pm\mathbf a\mapsto Q^*$ is one-to-one. The values of $u$ and $v$, with the normalisation, fix $x^2,y^2,z^2$, and the $t_2$ coordinates fix $yz,zx,xy$. Hence $Q^*$ fixes the matrix $\mathbf a\mathbf a^{\mathsf T}$, and so $\mathbf a$ up to sign. Counting states therefore counts configurations.

## 4. The relaxed energy

Complete the square in each coordinate:

$$\Phi(Q,\mathbf a)=\tfrac12\sum_\mu K_\mu\left(Q_\mu-Q_\mu^*\right)^2+\mathcal E(\mathbf a),\qquad \mathcal E(\mathbf a)=-\tfrac12\sum_\mu K_\mu Q_\mu^{*2}. \tag{5}$$

Thus $\mathcal E(\mathbf a)$ is the least energy that the state $\mathbf a$ reaches when the nuclei relax. Put

$$S=x^2y^2+y^2z^2+z^2x^2.$$

Inserting (3) and using (2),

$$\mathcal E=-\frac{F_E^2}{2K_E}(u^2+v^2)-\frac{2F_T^2}{K_T}S=-E_E(u^2+v^2)-3E_TS.$$

Squaring the normalisation gives $x^4+y^4+z^4=1-2S$. Therefore

$$u^2+v^2=\tfrac14(2z^2-x^2-y^2)^2+\tfrac34(x^2-y^2)^2=x^4+y^4+z^4-S=1-3S,$$

and

$$\boxed{\mathcal E(\mathbf a)=-E_E-3(E_T-E_E)\,(x^2y^2+y^2z^2+z^2x^2)} \tag{6}$$

Three consequences follow.

- Since $S\ge0$ and $1-3S=u^2+v^2\ge0$, the range of $S$ is $0\le S\le\tfrac13$. So $\mathcal E=-(1-3S)E_E-3S\,E_T$ is a weighted mean of $-E_E$ and $-E_T$.
- By the Rayleigh–Ritz principle, $U_0(Q)=\min_{\mathbf a}\Phi(Q,\mathbf a)$. Two minimisations may be taken in either order, so $\min_QU_0=\min_{\mathbf a}\mathcal E$.
- Since $\partial\Phi/\partial Q_\mu=0$ at $Q^*$, the gradient of $\mathcal E$ on the unit sphere is the tangential part of $2W^*\mathbf a$. Condition (4) is therefore the condition that $\mathcal E$ be stationary on the sphere.

## 5. Solving the eigenvector condition

Insert (3) into $W$. Two typical elements are

$$W^*_{xx}=2E_E\left(\tfrac12u-\tfrac{\sqrt3}{2}v\right)=E_E(1-3x^2),\qquad W^*_{xy}=-\frac{2F_T^2}{K_T}xy=-3E_T\,xy.$$

The others follow by cyclic permutation. Together,

$$W^*=E_E\,\mathbb 1-3E_T\,\mathbf a\mathbf a^{\mathsf T}+3\delta\,\mathrm{diag}(x^2,y^2,z^2). \tag{7}$$

With $\mathbf a^{\mathsf T}\mathbf a=1$, the components of (4) read

$$a_i\left(E_E-3E_T+3\delta\,a_i^2-w_0\right)=0,\qquad i=1,2,3. \tag{8}$$

Take $\delta\ne0$; the case $\delta=0$ is treated in Section 9. Each component either vanishes or makes the bracket vanish, and the bracket fixes one value of $a_i^2$. So all non-zero components have the same square. If there are $n$ of them, with $n=1,2,3$, that square is $1/n$. Conversely, each such vector solves (8), with

$$w_0=E_E-3E_T+\frac{3\delta}{n}.$$

There are $\binom3n$ choices of the non-zero components and $2^{n-1}$ choices of their relative signs. This gives 3, 6 and 4 solutions for $n=1,2,3$, and 13 in all. From $x^4+y^4+z^4=1/n$,

$$S=\frac{n-1}{2n},\qquad \mathcal E_n=-E_E-\frac{3(n-1)}{2n}\,\delta. \tag{9}$$

The operations of $T_d$ act on $(x,y,z)$ as permutations combined with an even number of sign changes. The map (3) commutes with them and is one-to-one. The point group of a distorted configuration therefore consists of the operations that send $\mathbf a$ to $\pm\mathbf a$.

| Type | $n$ | Representative $\mathbf a$ | Non-zero $Q^*$ | Group | Number | Energy |
|---|---|---|---|---|---|---|
| tetragonal | 1 | $(0,0,1)$ | $Q_\theta=F_E/K_E$ | $D_{2d}$ | 3 | $-E_E$ |
| orthorhombic | 2 | $(1,1,0)/\sqrt2$ | $Q_\theta=-F_E/2K_E$, $Q_\zeta=F_T/K_T$ | $C_{2v}$ | 6 | $-\tfrac14(E_E+3E_T)$ |
| trigonal | 3 | $(1,1,1)/\sqrt3$ | $Q_\xi=Q_\eta=Q_\zeta=2F_T/3K_T$ | $C_{3v}$ | 4 | $-E_T$ |

The three groups have orders 8, 4 and 6. Dividing the order 24 of $T_d$ by these reproduces the numbers 3, 6 and 4, so the points of each type are equivalent by symmetry.

## 6. The sheet on which the points lie

It remains to show that $w_0$ is non-degenerate and to find its place in the spectrum. The other two eigenvectors $\mathbf b$ of (7) are orthogonal to $\mathbf a$, so the term $\mathbf a\mathbf a^{\mathsf T}$ annihilates them. They are of two kinds.

- **Inner vectors**, $n-1$ in number, are confined to the components in which $\mathbf a$ is non-zero. The diagonal matrix in (7) acts on them as $1/n$, and their eigenvalue is $E_E+3\delta/n$.
- **Outer vectors**, $3-n$ in number, are confined to the components in which $\mathbf a$ vanishes. The diagonal matrix annihilates them, and their eigenvalue is $E_E$.

Subtracting $w_0$ gives the vertical gaps

$$\Delta_{\rm in}=3E_T,\qquad \Delta_{\rm out}=3E_T-\frac{3\delta}{n}=\frac3n\left[E_E+(n-1)E_T\right]. \tag{10}$$

Both are positive. All 13 points are thus non-degenerate and lie on the lowest sheet, with $U_0=\mathcal E_n$. It follows that the upper sheets have no stationary point where they are non-degenerate.

No local minimum of $U_0$ has been missed at a degeneracy. Let $Q_0$ be a local minimum and $\mathbf a$ any unit vector of the lowest eigenspace there. For $Q$ near $Q_0$,

$$\Phi(Q,\mathbf a)\ge U_0(Q)\ge U_0(Q_0)=\Phi(Q_0,\mathbf a).$$

So $Q_0$ is a local minimum of $\Phi$ at fixed $\mathbf a$, and (5) gives $Q_0=Q^*(\mathbf a)$. Since $Q^*$ fixes $\mathbf a$ up to sign, the eigenspace is one-dimensional. Every local minimum is therefore among the 13 points.

## 7. Curvatures

Measure displacements from a stationary point by $s_\mu=\sqrt{K_\mu}\,(Q_\mu-Q_\mu^*)$. By Sylvester's law of inertia, this rescaling preserves the signs of the Hessian eigenvalues. The terms linear in $\mathbf s$ cancel, and $W$ has no second derivatives. Non-degenerate perturbation theory gives

$$U_0=\mathcal E_n+\tfrac12\,\mathbf s\cdot\mathbf s-\sum_{k=1}^{2}\frac{\left[\mathbf g(\mathbf b_k)\cdot\mathbf s\right]^2}{\Delta_k}+O(s^3),\qquad g_\mu(\mathbf b)=-\frac{F_\mu}{\sqrt{K_\mu}}\,\mathbf b^{\mathsf T}V_\mu\mathbf a,$$

where $\mathbf b_1,\mathbf b_2$ are the orthonormal excited eigenvectors. The Hessian is the $5\times5$ matrix

$$\mathbb 1-\sum_{k=1}^2\frac{2}{\Delta_k}\,\mathbf g(\mathbf b_k)\,\mathbf g(\mathbf b_k)^{\mathsf T}. \tag{11}$$

Its eigenvalues follow from the scalar products of the vectors $\mathbf g$. For $\mathbf b$ and $\mathbf c$ orthogonal to $\mathbf a$, define $D=\sum_ia_i^2b_ic_i$.

**The $e$ part.** The diagonals of $V_\theta$ and $V_\epsilon$ are orthogonal triples, each of squared length $\tfrac32$. They span the plane perpendicular to $(1,1,1)$. The triples $(a_ib_i)$ and $(a_ic_i)$ lie in this plane, because their components sum to zero. Hence

$$\sum_{\mu=\theta,\epsilon}(\mathbf b^{\mathsf T}V_\mu\mathbf a)(\mathbf c^{\mathsf T}V_\mu\mathbf a)=\tfrac32D.$$

**The $t_2$ part.** The corresponding sum is

$$\sum_{i<j}(a_ib_j+a_jb_i)(a_ic_j+a_jc_i)=\sum_{i\ne j}a_i^2b_jc_j+\sum_{i\ne j}a_ic_i\,a_jb_j=(\mathbf b\cdot\mathbf c-D)-D.$$

The weights are $F_E^2/K_E=2E_E$ and $F_T^2/K_T=\tfrac32E_T$. Adding the two parts,

$$\mathbf g(\mathbf b)\cdot\mathbf g(\mathbf c)=\tfrac32E_T\,\mathbf b\cdot\mathbf c-3\delta D. \tag{12}$$

For two inner vectors $D=\mathbf b\cdot\mathbf c/n$. If either vector is outer, $D=0$. So $\mathbf g(\mathbf b_1)$ and $\mathbf g(\mathbf b_2)$ are orthogonal, and each is an eigenvector of (11), with eigenvalue $\kappa=1-2\,\mathbf g\cdot\mathbf g/\Delta$. Using (10),

$$\kappa_{\rm in}=1-\frac{3E_T-6\delta/n}{3E_T}=\frac{2\delta}{nE_T},\qquad \kappa_{\rm out}=1-\frac{3E_T}{3E_T-3\delta/n}=-\frac{\delta}{E_E+(n-1)E_T}. \tag{13}$$

The remaining three eigenvalues, for directions perpendicular to both vectors $\mathbf g$, equal 1.

| Type | Gaps | Eigenvalues $\kappa$ | For $\delta>0$ | For $\delta<0$ |
|---|---|---|---|---|
| tetragonal | $3E_E$ twice | $-\delta/E_E$ twice | saddle, index 2 | minimum |
| orthorhombic | $3E_T$ and $\tfrac32(E_E+E_T)$ | $\delta/E_T$ and $-\delta/(E_E+E_T)$ | saddle, index 1 | saddle, index 1 |
| trigonal | $3E_T$ twice | $2\delta/3E_T$ twice | minimum | saddle, index 2 |

The index is the number of negative eigenvalues. An orthorhombic point has one inner and one outer vector, whose curvatures have opposite signs. It is not a local minimum for either sign of $\delta$.

## 8. Barriers

Define the barrier between two minima as the highest value of $U_0$ on a continuous path joining them, minimised over paths and measured from the minima. By (5), $U_0(Q)\ge\mathcal E(\mathbf a)$ for each unit vector $\mathbf a$ of the lowest eigenspace at $Q$. By the Rayleigh–Ritz principle, $U_0(Q^*(\mathbf a))\le\mathcal E(\mathbf a)$ for any $\mathbf a$.

**Trigonal minima, $\delta>0$.** If the lowest level stays non-degenerate along the path, $\mathbf a$ varies continuously and changes its pattern of relative signs. One component must pass through zero. If the path meets a degeneracy, the eigenspace there contains a vector with a zero component. In both cases, taking that component to be $z$, we have $S=x^2y^2\le\tfrac14$, so $U_0\ge\mathcal E_2$ somewhere on the path.

The bound is attained on the path $Q^*(\mathbf a)$ with $\mathbf a=(t/\sqrt2,\,t/\sqrt2,\,\pm\sqrt{1-t^2})$ and $\tfrac23\le t^2\le1$. There $S=t^2-\tfrac34t^4$ falls from $\tfrac13$ to $\tfrac14$, and the two branches join at an orthorhombic point.

**Tetragonal minima, $\delta<0$.** The largest component of $\mathbf a$ must pass from one axis to another along a non-degenerate path. The same happens within a degenerate eigenspace, where each component vanishes for some vector. At the changeover the two largest squares have a common value $p$, with $\tfrac13\le p\le\tfrac12$. Then $S=2p-3p^2\ge\tfrac14$, and again $U_0\ge\mathcal E_2$. The bound is attained along the quarter circle $z=0$, on which $S\le\tfrac14$.

The barrier is therefore

$$B=\mathcal E_2-\mathcal E_3=\tfrac14\delta\quad(\delta>0),\qquad B=\mathcal E_2-\mathcal E_1=-\tfrac34\delta\quad(\delta<0). \tag{14}$$

## 9. Result

Under premises 1–4 and for $E_E\ne E_T$, the lowest sheet has 13 non-degenerate stationary points:

$$\mathcal E_1=-E_E\ \ (3\text{ tetragonal}),\qquad \mathcal E_3=-E_T\ \ (4\text{ trigonal}),\qquad \mathcal E_2=-\tfrac14(E_E+3E_T)\ \ (6\text{ orthorhombic}).$$

The absolute minima are tetragonal if $E_E>E_T$ and trigonal if $E_T>E_E$. Since $\mathcal E_2=\tfrac14\mathcal E_1+\tfrac34\mathcal E_3$, the orthorhombic energy lies strictly between the other two. The orthorhombic points are never minima for $E_E\ne E_T$; they are the saddle points that set the barrier between the minima.

For $E_E=E_T$, equation (7) becomes $W^*=E_E(\mathbb 1-3\,\mathbf a\mathbf a^{\mathsf T})$. Every unit vector then solves (4), with $w_0=-2E_E$ and both gaps equal to $3E_E$, and (6) is constant. The minima form a two-dimensional trough at $-E_E$, a copy of the sphere with opposite points identified. The 13 configurations belong to this trough and are no longer isolated.

**Several $t_2$ sets.** Let sets $j$ have constants $K_j,F_j$. In the coordinates $\sqrt{K_j}\,Q_{j\mu}$ the elastic energy is half a sum of squares, and $W$ contains one linear combination of the sets, with coefficients $F_j/\sqrt{K_j}$. An orthogonal transformation among the sets makes this combination a single effective $t_2$ mode with

$$\frac{F_T^2}{K_T}=\sum_j\frac{F_j^2}{K_j}.$$

The other combinations are uncoupled and vanish at stationary points. The energies (9) and barriers (14) hold with this effective mode.

## 10. Illustration: a model of CH₄⁺

Model the ion as a tetrahedral frame in a $T_2$ electronic state, coupled to one $e$ mode and one effective $t_2$ mode. All four constants are assumed: $K_E$ = 9 eV/Å², $K_T$ = 6 eV/Å², $F_E$ = 4 eV/Å and $F_T$ = 3.5 eV/Å. The results below are those of this model.

Equation (2) gives $E_E$ = 0.889 eV and $E_T$ = 1.361 eV, so $\delta$ = 0.472 eV is positive. Equations (3), (9), (10) and (13) give the following values.

| Points | Displacements (Å) | Energy (eV) | Gaps (eV) | $\kappa$ |
|---|---|---|---|---|
| 3 of $D_{2d}$ | $Q_\theta$ = 0.444 | -0.889 | 2.67 twice | −0.531 twice |
| 6 of $C_{2v}$ | $Q_\theta$ = −0.222, $Q_\zeta$ = 0.583 | -1.243 | 4.08 and 3.38 | 0.347 and −0.210 |
| 4 of $C_{3v}$ | $Q_\xi=Q_\eta=Q_\zeta$ = 0.389 | -1.361 | 4.08 twice | 0.231 twice |

As a check, diagonalise $W$ directly at the orthorhombic configuration. Its eigenvalues are -2.486, 0.889 and 1.597 eV. Adding the elastic energy of 1.243 eV to the lowest gives -1.243 eV, in agreement with (9).

The model has four equivalent $C_{3v}$ minima. Each of the six pairs of minima is joined through one $C_{2v}$ saddle point, with a barrier $B=\delta/4$ = 0.118 eV. The three $D_{2d}$ points are saddles of index 2 and lie 0.472 eV above the minima.

With the other three constants fixed, $\delta$ changes sign at $F_T=F_E\sqrt{3K_T/4K_E}$ = 2.83 eV/Å. Below this value the minima are the three $D_{2d}$ points. No choice of the four constants gives an isolated $C_{2v}$ minimum, so such a minimum requires a term outside premises 1–4.